# Legendre-Moment Hierarchy for Ion Ranges from the Backward Transport Equation, part 1

(Sections cited here and not found follow in the second part.)

## I. From the backward equation to the moment hierarchy

### Definitions and conventions

An ion of mass \(M_1\) and energy \(E\) starts at depth \(x=0\) in a medium that fills all space. Its initial direction makes an angle with the depth axis whose cosine is \(\eta\), with \(-1\le\eta\le1\). The range distribution \(F(x,E,\eta)\) is defined so that \(F\,dx\) is the probability that the ion finally comes to rest between \(x\) and \(x+dx\). Here \(E\) and \(\eta\) are starting values, while \(x\) is a final value. An equation that follows changes in the starting values is called a backward equation.

The medium is homogeneous and random, with \(N\) atoms of mass \(M_2\) per unit volume. The ion loses energy in two ways.

- In separate elastic binary collisions it transfers energy \(T\) to an atom, with differential cross section \(d\sigma(E,T)\), and is deflected by the laboratory angle \(\phi\). All azimuths of the deflection are equally likely.
- Between collisions it loses energy continuously to electrons, \(dE/dR=-N S_e(E)\), where \(R\) is path length and \(S_e\) is the electronic stopping cross section. This loss does not deflect it.

Every ion is assumed to stop, and the spatial moments used below are assumed finite. Recoiling target atoms are not followed.

The deflection is fixed by the transfer. With \(\mu=M_2/M_1\) and \(t=T/E\), the ion momentum is \(p=\sqrt{2M_1E}\) before the collision and \(p'=\sqrt{2M_1(E-T)}\) after it. The recoil momentum is the vector difference of the two, so

\[
2M_2T=p^2+p'^2-2pp'\cos\phi
=2M_1(2E-T)-4M_1\sqrt{E(E-T)}\cos\phi .
\]

Division by \(2M_1E\) and solution for the cosine give

\[
\cos\phi=\frac{2-(1+\mu)t}{2\sqrt{1-t}} . \tag{1}
\]

The condition \(\cos^2\phi\le1\) reads \([2-(1+\mu)t]^2\le4(1-t)\). Cancelling the 4 and dividing by \(t\) leaves \((1+\mu)^2t\le4\mu\), so the largest relative transfer is

\[
\gamma=\frac{4\mu}{(1+\mu)^2}. \tag{2}
\]

### The balance over the first path element

Let the ion move through a short path \(\delta R\). It advances by \(\eta\,\delta R\) in depth. Because the medium is homogeneous, the remaining problem is the original one with target depth \(x-\eta\,\delta R\). For the moment, let transfers below some small value be excluded, so that the total cross section is finite. To first order in \(\delta R\) there is either one collision or none:

\[
\begin{aligned}
F(x,E,\eta)={}&N\delta R\int d\sigma\,
\big\langle F(x-\eta\delta R,E-T,\eta')\big\rangle_\psi\\
&+\Big(1-N\delta R\int d\sigma\Big)
F(x-\eta\delta R,E-NS_e\delta R,\eta).
\end{aligned}\tag{3}
\]

Here \(\eta'\) is the direction cosine after the collision and \(\langle\cdot\rangle_\psi\) is the average over the azimuth \(\psi\) of the deflection. The first integral already carries a factor \(\delta R\), so the shift of its depth argument may be dropped. In the second line,

\[
F(x-\eta\delta R,E-NS_e\delta R,\eta)
=F-\eta\,\delta R\,\frac{\partial F}{\partial x}
-NS_e\,\delta R\,\frac{\partial F}{\partial E}.
\]

The zeroth-order terms cancel in (3). Dividing the rest by \(\delta R\) and moving the depth derivative to the left gives

\[
-\eta\frac{\partial F}{\partial x}
=N\int d\sigma\,\big[F(x,E,\eta)-\langle F(x,E-T,\eta')\rangle_\psi\big]
+NS_e\frac{\partial F}{\partial E}. \tag{4}
\]

The minus sign on the left comes from the shift of the target depth to \(x-\eta\,\delta R\) as the ion advances. The two terms in the bracket must stay together when the small-transfer limit is removed; their separate integrals may diverge, as shown below.

### The collision term does not mix Legendre indices

Expand the distribution in Legendre polynomials,

\[
F(x,E,\eta)=\sum_{l=0}^{\infty}(2l+1)F_l(x,E)P_l(\eta),
\qquad
F_l=\frac12\int_{-1}^{1}P_l(\eta)F\,d\eta . \tag{5}
\]

The second relation follows from \(\int_{-1}^{1}P_lP_{l'}\,d\eta=2\delta_{ll'}/(2l+1)\).

A collision changes the direction cosine to

\[
\eta'=\eta\cos\phi+\sqrt{1-\eta^2}\,\sin\phi\cos\psi . \tag{6}
\]

Consider the operation that replaces a function of direction by its average over the cone of half-angle \(\phi\) about that direction. This operation refers to no fixed axis, so it commutes with all rotations, and hence with the angular Laplacian, which is built from the generators of rotations. Applied to \(P_l(\eta)\), it therefore gives another eigenfunction of the angular Laplacian with eigenvalue \(-l(l+1)\). The result depends on \(\eta\) alone and is finite at \(\eta=\pm1\), so it is a multiple of \(P_l(\eta)\). At \(\eta=1\), (6) gives \(\eta'=\cos\phi\) for every \(\psi\), while \(P_l(1)=1\). This fixes the multiple:

\[
\langle P_l(\eta')\rangle_\psi=P_l(\eta)P_l(\cos\phi). \tag{7}
\]

Each collision thus multiplies the component of index \(l\) by \(P_l(\cos\phi)\). This is a consequence of azimuthal symmetry and does not require small deflections.

### The streaming term mixes neighbours

The factor \(\eta\) on the left of (4) is handled by a recurrence. Let \(G=(1-2\eta h+h^2)^{-1/2}=\sum_l h^lP_l(\eta)\). Differentiation gives \((1-2\eta h+h^2)\,\partial G/\partial h=(\eta-h)G\). Equating coefficients of \(h^l\),

\[
(l+1)P_{l+1}-2l\eta P_l+(l-1)P_{l-1}=\eta P_l-P_{l-1},
\]

which is

\[
(2l+1)\eta P_l=(l+1)P_{l+1}+lP_{l-1}. \tag{8}
\]

Therefore

\[
\eta F=\sum_l F_l\,[(l+1)P_{l+1}+lP_{l-1}]
=\sum_l P_l\,[lF_{l-1}+(l+1)F_{l+1}]. \tag{9}
\]

In the second form, the summation index was lowered by one in the first term and raised by one in the second. The factor \(l\) removes the undefined \(F_{-1}\) at \(l=0\). Inserting (5), (7) and (9) into (4) and equating coefficients of \(P_l\) gives

\[
\begin{aligned}
-\frac{\partial}{\partial x}\big[lF_{l-1}+(l+1)F_{l+1}\big]
=(2l+1)\Big\{&N\!\int\! d\sigma\,[F_l(x,E)-P_l(\cos\phi)F_l(x,E-T)]\\
&+NS_e\frac{\partial F_l}{\partial E}\Big\}.
\end{aligned}\tag{10}
\]

The convergence of the collision integral can now be seen. For small \(t\), (1) gives \(\cos\phi\simeq1-\mu t/2\), so \(\phi^2\simeq\mu t\). Also \(P_l(\cos\phi)\simeq1-l(l+1)\phi^2/4\). The bracket becomes

\[
F_l(E)-P_l(\cos\phi)F_l(E-T)\simeq
T\frac{\partial F_l}{\partial E}+\frac{l(l+1)}4\frac{\mu T}{E}F_l .
\]

It is proportional to \(T\). A cross section varying as \(T^{-1-m}dT\) at small \(T\), with \(0<m<1\), has a divergent total but a convergent collision integral.

### Taking spatial moments

Define

\[
F_l^n(E)=\int_{-\infty}^{\infty}x^nF_l(x,E)\,dx
=\frac12\int_{-1}^{1}P_l(\eta)\langle x^n\rangle_\eta\,d\eta, \tag{11}
\]

where \(\langle x^n\rangle_\eta\) is the mean of \(x^n\) for a given starting direction, and the upper \(n\) is a label. Multiply (10) by \(x^n\) and integrate over depth. Since the distribution falls off fast enough for the boundary term to vanish,

\[
-\int x^n\frac{\partial F_{l\pm1}}{\partial x}dx
=+n\int x^{n-1}F_{l\pm1}\,dx=nF_{l\pm1}^{n-1}.
\]

The result is

\[
\boxed{\begin{aligned}
n\big[lF_{l-1}^{n-1}+(l+1)F_{l+1}^{n-1}\big]
=(2l+1)\Big\{&N\!\int\! d\sigma\,[F_l^n(E)-P_l(\cos\phi)F_l^n(E-T)]\\
&+NS_e\frac{dF_l^n}{dE}\Big\}.
\end{aligned}}\tag{12}
\]

The claim that order \(n\) couples only to order \(n-1\) needs this reading: \(F_l^n(E)\) is also connected to the same moment, with the same \(n\) and \(l\), at lower energies. The other moments enter through the source on the left, and these have order \(n-1\) and indices \(l-1\) and \(l+1\). Streaming supplies both changes: its depth derivative lowers the order, and its factor \(\eta\) shifts the angular index.

### Moments that vanish

Normalization for every starting direction gives \(\int F\,dx=1\), hence \(F_l^0=\delta_{l0}\). For higher orders, let \(\mathbf R\) be the vector from start to rest, with component \(R_\parallel\) along the initial direction and transverse length \(R_\perp\). The depth is

\[
x=\eta R_\parallel+\sqrt{1-\eta^2}\,R_\perp\cos\psi_R . \tag{13}
\]

The medium has no preferred direction, so the azimuth \(\psi_R\) is uniform and independent of \(R_\parallel\) and \(R_\perp\). In \(x^n\), odd powers of \(\cos\psi_R\) average to zero. The remaining terms contain \(\eta^{n-2k}(1-\eta^2)^k\), with integer \(k\le n/2\). Each is a polynomial in \(\eta\) of degree at most \(n\) and parity \((-1)^n\). By (11),

\[
F_l^n=0\quad\text{if } l>n\text{ or }l+n\text{ is odd}. \tag{14}
\]

The hierarchy therefore closes without truncation. Order one needs \(F_1^1\); order two needs \(F_0^2\) and \(F_2^2\); order three needs \(F_1^3\) and \(F_3^3\). For \(l=n\) the upper source vanishes, and for \(l=0\) the lower source is absent.

### Uniqueness

An ion with no energy does not move, so \(F_l^n(0)=0\) for \(n\ge1\). Suppose two continuous, differentiable solutions of (12) had the same source and this same limit. Their difference \(G(E)\) obeys (12) with zero on the left. If \(G\) is not zero, choose an energy interval starting at zero on which it is nonzero somewhere, and let \(E_*\) be the lowest energy at which \(|G|\) reaches its maximum there. The sign of \(G\) can be chosen so that \(G(E_*)>0\). Then \(G'(E_*)\ge0\), and for every \(T>0\)

\[
G(E_*)-P_l(\cos\phi)G(E_*-T)\ge G(E_*)-|G(E_*-T)|>0,
\]

because \(|P_l|\le1\). The right side of (12) would be positive, contradicting the zero source. Hence \(G=0\), and each moment is fixed by its source.

### Reading off the range parameters

From (5) and (14), the mean depth is \(\langle x\rangle_\eta=3F_1^1\eta\). The projected range, which is the mean depth at normal incidence, and the second moment are

\[
R_p=3F_1^1,\qquad
\langle x^2\rangle_\eta=F_0^2+5F_2^2P_2(\eta). \tag{15}
\]

For an ion starting at \(\eta=0\), depth is a transverse coordinate. By isotropy its mean square equals the mean square of one lateral coordinate \(y\) at normal incidence. Since \(P_2(1)=1\) and \(P_2(0)=-1/2\),

\[
\sigma_x^2=F_0^2+5F_2^2-R_p^2,\qquad
\sigma_y^2=F_0^2-\tfrac52F_2^2. \tag{16}
\]

A limiting case checks the factors. Remove collisions and let \(R=\int_0^E dE'/(NS_e)\), so that \(NS_e\,d/dE=d/dR\). Equation (12) gives \(3\,dF_1^1/dR=1\), then \(dF_0^2/dR=2F_1^1=2R/3\) and \(5\,dF_2^2/dR=4F_1^1=4R/3\). Hence \(F_1^1=R/3\), \(F_0^2=R^2/3\) and \(F_2^2=2R^2/15\). Equations (15) and (16) then give \(R_p=R\) and \(\sigma_x=\sigma_y=0\), as a straight path without fluctuations requires.

## II. Solution for power-law scattering and gold ions in gold

### Symbols and results carried forward

The ion has energy \(E\) and initial direction cosine \(\eta\). It comes to rest at depth \(x\) in a homogeneous random medium of atomic density \(N\). A collision transfers \(T=tE\) and deflects it by \(\phi\). The target-to-ion mass ratio is \(\mu\), the largest \(t\) is \(\gamma=4\mu/(1+\mu)^2\), and \(S_e\) is the electronic stopping cross section. The moment \(F_l^n\) is the average of \(x^nP_l(\eta)\) over uniformly distributed \(\eta\). It obeys (12), with \(F_l^0=\delta_{l0}\) and \(F_l^n(0)=0\) for \(n\ge1\). By (14), it vanishes if \(l>n\) or \(l+n\) is odd. Equations (15) and (16) convert moments into range and straggling, the standard deviation of a final coordinate.

### Elastic power-law scattering

Take

\[
d\sigma=C E^{-m}T^{-1-m}dT,\qquad 0<m<1, \tag{17}
\]

and first set \(S_e=0\). With \(T=tE\), \(d\sigma=C E^{-2m}t^{-1-m}dt\). The natural length is therefore

\[
L(E)=\frac{E^{2m}}{NC}. \tag{18}
\]

Try \(F_l^n=A_l^nL^n\). Since \(L^n\propto E^{2mn}\), lowering the energy from \(E\) to \(E(1-t)\) multiplies it by \((1-t)^{2mn}\). The collision term becomes \(A_l^nL^{n-1}I_l(2mn)\), where

\[
I_l(p)=\int_0^\gamma dt\,t^{-1-m}\big[1-P_l(\cos\phi)(1-t)^p\big]. \tag{19}
\]

The source is also proportional to \(L^{n-1}\). The energy dependence cancels and (12) reduces to

\[
A_l^n=\frac{n\,[lA_{l-1}^{n-1}+(l+1)A_{l+1}^{n-1}]}
{(2l+1)I_l(2mn)},\qquad A_l^0=\delta_{l0}. \tag{20}
\]

For \(p>0\), the bracket in (19) is positive at every \(0<t<\gamma\), because \(|P_l|\le1\) and \((1-t)^p<1\). Each division in (20) is therefore permitted. The first two orders are

\[
F_1^1=\frac{L}{3I_1(2m)},\quad
F_0^2=\frac{2L^2}{3I_1(2m)I_0(4m)},\quad
F_2^2=\frac{4L^2}{15I_1(2m)I_2(4m)}. \tag{21}
\]

The projected range is \(R_p=L/I_1(2m)\). In this elastic model every length scales as \(E^{2m}\), so the ratio of straggling to range does not depend on energy.

This part has derived the moment hierarchy (12), shown that it closes without truncation and fixes each moment, and solved it for elastic power-law scattering in terms of the integrals \(I_l(p)\). It remains to evaluate these integrals for equal masses, add electronic stopping, test the hierarchy against individual trajectories, and apply it to 50 keV gold ions in gold, with the limits of that model.
